# Orthogonality and Norms of Bessel Functions Matched at the Pseudization Radius: a program that tests the result

```python
"""
Result under test: inside a ball of radius rc, the functions j_l(q r) whose
logarithmic derivative at rc equals a common value are orthogonal with weight
r^2, and their norms are
    N = rc^3/2 * j_l(x)^2 * [1 + (lam*(lam+1) - l*(l+1)) / x^2],   x = q*rc.
Symbols: l    angular momentum
         lam  rc * R'(rc) / R(rc), R being the all-electron radial function
         x2   signed x^2; a negative value -y^2 denotes the mode i_l(y r/rc)
         s    r / rc, running from 0 to 1
Algebra is in atomic units; printed numbers use eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_in, eval_jacobi

BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]

nodes, weights = np.polynomial.legendre.leggauss(120)
s = 0.5 * (nodes + 1.0)
w = 0.5 * weights


def inner(f, g):
    """Integral of s^2 f g over the unit ball radius."""
    return float(np.sum(w * s**2 * f * g))


def mode(l, x2, radius):
    """Regular solution belonging to the signed squared wave number x2."""
    if x2 > 0:
        return spherical_jn(l, np.sqrt(x2) * radius)
    return spherical_in(l, np.sqrt(-x2) * radius)


def scan_roots(function, count):
    grid = np.arange(0.05, 30.0, 0.02)
    values = function(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0][:count]
    return [brentq(function, grid[i], grid[i + 1], xtol=1e-14)
            for i in places]


def matched_spectrum(l, lam, count):
    """Lowest signed x^2 values with logarithmic derivative lam."""
    result = []
    if lam > l:
        def modified(y):
            return (y * spherical_in(l, y, derivative=True)
                    - lam * spherical_in(l, y))
        y = brentq(modified, 0.01, lam + l + 5.0, xtol=1e-14)
        result.append(-y**2)

    def ordinary(x):
        return (x * spherical_jn(l, x, derivative=True)
                - lam * spherical_jn(l, x))
    result += [x**2 for x in scan_roots(ordinary, count - len(result))]
    return np.array(result)


def closed_norm(l, lam, x2):
    """Derived norm divided by rc^3."""
    edge = mode(l, x2, 1.0)
    return 0.5 * edge**2 * (1 + (lam * (lam + 1) - l * (l + 1)) / x2)


def polynomial_spectrum(l, lam, size=16):
    """Diagonalize the radial operator with the boundary condition lam."""
    t = 2 * s**2 - 1
    f, df = [], []
    for k in range(size):
        p = eval_jacobi(k, 0.0, l + 0.5, t)
        dp = np.zeros_like(t)
        if k > 0:
            dp = 0.5 * (k + l + 1.5) * eval_jacobi(k - 1, 1.0, l + 1.5, t)
        f.append(s**l * p)
        df.append(l * s**l / s * p + s**l * dp * 4 * s)
    f, df = np.array(f), np.array(df)
    mass = (f * w * s**2) @ f.T
    stiffness = (df * w * s**2) @ df.T + l * (l + 1) * (f * w) @ f.T
    stiffness -= lam * np.ones((size, size))  # every basis function is 1 at s=1
    return eigh(stiffness, mass, eigvals_only=True)


def normalized_gram(l, x2_values, norms):
    functions = [mode(l, x2, s) for x2 in x2_values]
    gram = np.array([[inner(f, g) for g in functions] for f in functions])
    return gram / np.sqrt(np.outer(norms, norms))


# Orthogonality, norms and completeness of the list of matched modes
worst_gram = 0.0
worst_spectrum = 0.0
for l in range(4):
    for lam in (-2.3, -1.0, l - 0.4, l + 1.5):
        x2_values = matched_spectrum(l, lam, 4)
        norms = np.array([closed_norm(l, lam, x2) for x2 in x2_values])
        assert len(x2_values) == 4 and np.all(norms > 0)
        gram = normalized_gram(l, x2_values, norms)
        worst_gram = max(worst_gram, np.max(np.abs(gram - np.eye(4))))
        reference = polynomial_spectrum(l, lam)[:4]
        error = np.max(np.abs(reference - x2_values) / np.abs(x2_values))
        worst_spectrum = max(worst_spectrum, error)
        assert np.sum(reference < 0) == (1 if lam > l else 0)
assert worst_gram < 1e-9
assert worst_spectrum < 1e-7


# Boundary identity for unmatched functions, slope of lam(x), Riccati equation
def log_derivative(l, x):
    return x * spherical_jn(l, x, derivative=True) / spherical_jn(l, x)


for l in range(4):
    xa, xb = 2.1, 5.3
    fa, fb = spherical_jn(l, xa), spherical_jn(l, xb)
    boundary = fa * fb * (log_derivative(l, xa) - log_derivative(l, xb))
    overlap = inner(spherical_jn(l, xa * s), spherical_jn(l, xb * s))
    assert abs(overlap - boundary / (xb**2 - xa**2)) < 1e-12
    for x in (xa, xb):
        h = 1e-4
        slope = (log_derivative(l, x + h) - log_derivative(l, x - h)) / (2 * h)
        lam = log_derivative(l, x)
        riccati = l * (l + 1) - lam * (lam + 1) - x**2
        assert abs(x * slope - riccati) < 1e-5 * (1 + abs(riccati))
        direct = inner(spherical_jn(l, x * s), spherical_jn(l, x * s))
        from_slope = -spherical_jn(l, x)**2 * slope / (2 * x)
        assert abs(from_slope / direct - 1) < 1e-5

# Limits: a node at rc, and lam = l where the additional mode is s^l
for l in range(4):
    for x in scan_roots(lambda z: spherical_jn(l, z), 3):
        direct = inner(spherical_jn(l, x * s), spherical_jn(l, x * s))
        limit = 0.5 * spherical_jn(l, x, derivative=True)**2
        assert abs(limit / direct - 1) < 1e-9
    assert abs(inner(s**l, s**l) - 1 / (2 * l + 3)) < 1e-12
    assert abs(polynomial_spectrum(l, float(l))[0]) < 1e-7
    for x2 in matched_spectrum(l, float(l), 3):
        assert abs(inner(s**l, mode(l, x2, s))) < 1e-11


# Exact hydrogen radial functions (fixed nucleus)
def hydrogen_1s(r):
    return 2 * np.exp(-r)


def hydrogen_2p(r):
    return r * np.exp(-r / 2) / np.sqrt(24)


def hydrogen_2s(r):
    return (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def orbital_lambda(orbital, radius):
    step = 1e-20
    slope = orbital(radius + 1j * step).imag / step
    return float(radius * slope / orbital(radius))


for orbital in (hydrogen_1s, hydrogen_2p, hydrogen_2s):
    assert abs(np.sum(w * 60 * (60 * s)**2 * orbital(60 * s)**2) - 1) < 1e-10

rc_angstrom = 0.65
rc = rc_angstrom / BOHR
lam = orbital_lambda(hydrogen_1s, rc)
x2 = matched_spectrum(0, lam, 3)
x = np.sqrt(x2)
norms = np.array([closed_norm(0, lam, value) for value in x2])
gram = normalized_gram(0, x2, norms)
offdiag = np.max(np.abs(gram - np.diag(np.diag(gram))))
assert np.max(np.abs(gram - np.eye(3))) < 1e-10

# A function with a node at rc violates the common boundary condition
node_function = spherical_jn(0, np.pi * s)
node_norm = inner(node_function, node_function)
bad_overlap = inner(mode(0, x2[0], s), node_function)
bad_overlap /= np.sqrt(norms[0] * node_norm)
assert abs(bad_overlap) > 0.05

# Norm-conserving combination of three matched functions
edge_value = hydrogen_1s(rc)
edge_j = spherical_jn(0, x)
energy = -0.5
edge_kinetic = energy + 1 / rc
charge = rc**3 * inner(hydrogen_1s(rc * s), hydrogen_1s(rc * s))
matrix = np.array([[1.0, 1.0], [x2[0], x2[1]]])
start = np.append(np.linalg.solve(matrix, [1.0, 2 * edge_kinetic * rc**2]), 0)
direction = np.append(np.linalg.solve(matrix, [-1.0, -x2[2]]), 1)
metric = norms / edge_j**2 * edge_value**2 * rc**3
quadratic = [np.sum(metric * direction**2),
             2 * np.sum(metric * start * direction),
             np.sum(metric * start**2) - charge]
assert quadratic[1]**2 > 4 * quadratic[0] * quadratic[2]
candidates = [start + t * direction for t in np.roots(quadratic).real]


def diagonal_kinetic(a):
    return float(np.sum(metric * a**2 * x2) / (2 * rc**2))


candidates.sort(key=diagonal_kinetic)
a = candidates[0]
c = a * edge_value / edge_j


def pseudo(r):
    r = np.asarray(r, dtype=float)
    return sum(c[i] * spherical_jn(0, x[i] * r / rc) for i in range(3))


def pseudo_slope(r):
    return sum(c[i] * x[i] / rc
               * spherical_jn(0, x[i] * r / rc, derivative=True)
               for i in range(3))


pseudo_charge = rc**3 * inner(pseudo(rc * s), pseudo(rc * s))
assert abs(pseudo_charge - charge) < 1e-10
assert np.all(pseudo(rc * s) > 0)
h = 1e-3
ps = pseudo(np.array([rc - h, rc, rc + h]))
ae = hydrogen_1s(np.array([rc - h, rc, rc + h]))
assert abs(ps[1] - ae[1]) < 1e-11
assert abs((ps[2] - ps[0]) - (ae[2] - ae[0])) / (2 * h) < 1e-4
assert abs((ps[2] - 2 * ps[1] + ps[0])
           - (ae[2] - 2 * ae[1] + ae[0])) / h**2 < 1e-3

# Kinetic energy from gradients and the surface term, against the diagonal sum
kinetic = diagonal_kinetic(a)
gradient = pseudo_slope(rc * s)
gradient_kinetic = 0.5 * rc**3 * inner(gradient, gradient)
gradient_kinetic -= 0.5 * rc**2 * float(pseudo(rc)) * float(pseudo_slope(rc))
assert abs(kinetic - gradient_kinetic) < 1e-10
ae_kinetic = rc**3 * inner(hydrogen_1s(rc * s),
                           (energy + 1 / (rc * s)) * hydrogen_1s(rc * s))

print(f"Bohr radius = {BOHR:.8f} angstrom; hartree = {HARTREE:.6f} eV")
print(f"largest error of normalized overlaps, l=0..3 = {worst_gram:.1e}")
print(f"largest relative error of x^2, l=0..3 = {worst_spectrum:.1e}")
print("--- hydrogen 1s, l=0 ---")
print(f"rc = {rc_angstrom:.2f} angstrom = {rc:.6f} bohr")
print(f"lambda = {lam:.6f} (dimensionless)")
for i in range(3):
    print(f"1s mode {i+1}: x = {x[i]:.6f}, q = {x[i]/rc_angstrom:.5f} 1/angstrom")
    print(f"  j_0(x) = {edge_j[i]:.6f}, q^2/2 = {x2[i]/(2*rc**2)*HARTREE:.4f} eV")
    direct = inner(mode(0, x2[i], s), mode(0, x2[i], s)) * rc_angstrom**3
    print(f"  norm: formula {norms[i]*rc_angstrom**3:.8f}, "
          f"quadrature {direct:.8f} angstrom^3")
print(f"norm of 1s mode 1 converted = {norms[0]*rc**3:.7f} bohr^3")
print(f"largest normalized off-diagonal overlap = {offdiag:.1e}")
print(f"normalized overlap of mode 1 with j_0(pi r/rc) = {bad_overlap:.6f}")
print("--- 1s pseudo-orbital from three modes ---")
print(f"R(rc) = {edge_value/BOHR**1.5:.6f} angstrom^(-3/2)")
print(f"E - V(rc) = {edge_kinetic*HARTREE:.4f} eV")
for i in range(3):
    print(f"mode {i+1}: a = {a[i]:.6f}, c = {c[i]/BOHR**1.5:.6f} "
          f"angstrom^(-3/2), c^2 N = {metric[i]*a[i]**2:.7f}")
print(f"sum of a = {np.sum(a):.6f}")
print(f"charge in ball: all-electron {charge:.7f}, pseudo {pseudo_charge:.7f}")
print(f"kinetic energy in ball, pseudo diagonal sum = {kinetic*HARTREE:.4f} eV")
print(f"same from gradients and surface = {gradient_kinetic*HARTREE:.4f} eV")
print(f"kinetic energy in ball, all-electron = {ae_kinetic*HARTREE:.4f} eV")
print(f"rejected solution, kinetic energy = "
      f"{diagonal_kinetic(candidates[1])*HARTREE:.4f} eV")

for label, orbital, l, radius_angstrom in (
        ("2p", hydrogen_2p, 1, 0.65), ("2s", hydrogen_2s, 0, 1.50)):
    radius = radius_angstrom / BOHR
    lam = orbital_lambda(orbital, radius)
    spectrum = matched_spectrum(l, lam, 3)
    norms_here = np.array([closed_norm(l, lam, value) for value in spectrum])
    gram = normalized_gram(l, spectrum, norms_here)
    assert np.max(np.abs(gram - np.eye(3))) < 1e-10
    assert (spectrum[0] < 0) == (lam > l)
    print(f"--- hydrogen {label}, l={l}, rc = {radius_angstrom:.2f} angstrom ---")
    print(f"lambda = {lam:.6f} (dimensionless)")
    for i, value in enumerate(spectrum):
        kind = "j_l, q" if value > 0 else "i_l, kappa"
        wave = np.sqrt(abs(value)) / radius_angstrom
        print(f"{label} mode {i+1} ({kind}) = {wave:.5f} 1/angstrom, "
              f"norm = {norms_here[i]*radius_angstrom**3:.7f} angstrom^3")

print("all assertions hold")
```

It prints:

```
Bohr radius = 0.52917721 angstrom; hartree = 27.211386 eV
largest error of normalized overlaps, l=0..3 = 3.7e-14
largest relative error of x^2, l=0..3 = 4.7e-13
--- hydrogen 1s, l=0 ---
rc = 0.65 angstrom = 1.228322 bohr
lambda = -1.228322 (dimensionless)
1s mode 1: x = 1.703995, q = 2.62153 1/angstrom
  j_0(x) = 0.581658, q^2/2 = 26.1838 eV
  norm: formula 0.05094350, quadrature 0.05094350 angstrom^3
1s mode 2: x = 4.760316, q = 7.32356 1/angstrom
  j_0(x) = -0.209829, q^2/2 = 204.3468 eV
  norm: formula 0.00612044, quadrature 0.00612044 angstrom^3
1s mode 3: x = 7.882938, q = 12.12760 1/angstrom
  j_0(x) = 0.126803, q^2/2 = 560.3668 eV
  norm: formula 0.00221782, quadrature 0.00221782 angstrom^3
norm of 1s mode 1 converted = 0.3437838 bohr^3
largest normalized off-diagonal overlap = 7.0e-15
normalized overlap of mode 1 with j_0(pi r/rc) = 0.861339
--- 1s pseudo-orbital from three modes ---
R(rc) = 1.521160 angstrom^(-3/2)
E - V(rc) = 8.5476 eV
mode 1: a = 1.122679, c = 2.936045 angstrom^(-3/2), c^2 N = 0.4391514
mode 2: a = -0.134534, c = 0.975306 angstrom^(-3/2), c^2 N = 0.0058219
mode 3: a = 0.011855, c = 0.142215 angstrom^(-3/2), c^2 N = 0.0000449
sum of a = 1.000000
charge in ball: all-electron 0.4450182, pseudo 0.4450182
kinetic energy in ball, pseudo diagonal sum = 12.7135 eV
same from gradients and surface = 12.7135 eV
kinetic energy in ball, all-electron = 13.0936 eV
rejected solution, kinetic energy = 101.1823 eV
--- hydrogen 2p, l=1, rc = 0.65 angstrom ---
lambda = 0.385839 (dimensionless)
2p mode 1 (j_l, q) = 2.57993 1/angstrom, norm = 0.0114239 angstrom^3
2p mode 2 (j_l, q) = 9.03319 1/angstrom, norm = 0.0036972 angstrom^3
2p mode 3 (j_l, q) = 14.09682 1/angstrom, norm = 0.0015882 angstrom^3
--- hydrogen 2s, l=0, rc = 1.50 angstrom ---
lambda = 1.979094 (dimensionless)
2s mode 1 (i_l, kappa) = 1.97549 1/angstrom, norm = 5.8852229 angstrom^3
2s mode 2 (j_l, q) = 2.72128 1/angstrom, norm = 0.0894629 angstrom^3
2s mode 3 (j_l, q) = 4.98315 1/angstrom, norm = 0.0288136 angstrom^3
all assertions hold
```
